# One-Loop Electron Vertex: Numerator Reduction and the Form Factors: test program

```python
"""One-loop electron vertex with on-shell external electrons.

Result under test, in units M = m*c = 1 and with t = q^2/M^2:
  F1 - 1 = alpha/(2 pi) * integral [log(D0/D) + A(t)/D - A(0)/D0]
  F2     = alpha/(2 pi) * integral [2 z (1-z)/D]
over x+y+z=1, x,y,z>=0, where
  A(t) = (1-x)(1-y)t + 1 - 4z + z^2
  D = -x y t + (1-z)^2 + z lam^2,  D0 = D at t=0.
lam is the photon regulator mass divided by the electron mass. A heavy
photon of relative mass heavy is subtracted in the ultraviolet tests.
Loop functions are returned in units alpha/(2 pi).
"""
import numpy as np
from scipy import constants as const

metric = np.diag([1.0, -1.0, -1.0, -1.0])
identity = np.eye(4, dtype=complex)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
gamma = np.zeros((4, 4, 4), dtype=complex)
gamma[0] = np.diag([1, 1, -1, -1])
for axis in range(3):
    gamma[axis + 1, :2, 2:] = pauli[axis]
    gamma[axis + 1, 2:, :2] = -pauli[axis]


def dot(a, b):
    return a @ metric @ b


def slash(v):
    return np.einsum('m,mab->ab', metric @ v, gamma)


def gauss(a, b, n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return (a + b + (b - a) * nodes) / 2, (b - a) * weights / 2


def raw_numerator(k, kp):
    """Contracted product of vertices and electron numerators."""
    result = np.zeros_like(gamma)
    for mu in range(4):
        middle = (slash(kp) + identity) @ gamma[mu] @ (slash(k) + identity)
        for nu in range(4):
            result[mu] += metric[nu, nu] * gamma[nu] @ middle @ gamma[nu]
    return result


def pauli_vertex(q):
    """i sigma^(mu nu) q_nu / (2M)."""
    return np.array([-(g @ slash(q) - slash(q) @ g) / 4 for g in gamma])


def coefficient_a(x, y, t):
    z = 1 - x - y
    return (1 - x) * (1 - y) * t + 1 - 4 * z + z**2


def delta(x, y, t, lam):
    return -x * y * t + (x + y)**2 + (1 - x - y) * lam**2


def parameter_grid(lam, nw=200, nxi=60):
    """Quadrature on the triangle, clustered near the soft-photon corner."""
    s, ws = gauss(0, np.arcsinh(1 / lam), nw)
    xi, wxi = gauss(0, 1, nxi)
    w = lam * np.sinh(s)
    weight = (ws * lam * np.cosh(s) * w)[:, None] * wxi[None, :]
    return w[:, None] * xi, w[:, None] * (1 - xi), weight


def form_factors(t, lam):
    """Log part and rational part of F1-1, then F2."""
    x, y, weight = parameter_grid(lam)
    z = 1 - x - y
    d, d0 = delta(x, y, t, lam), delta(x, y, 0, lam)
    log_part = np.sum(weight * np.log(d0 / d))
    rational = np.sum(weight * (coefficient_a(x, y, t) / d
                                - coefficient_a(x, y, 0) / d0))
    f2 = np.sum(weight * 2 * z * (x + y) / d)
    return log_part, rational, f2


def f1_shift(t, lam):
    return sum(form_factors(t, lam)[:2])


def regulated_parameters(t, lam, heavy):
    """Unrenormalized F1 and F2 with the heavy photon subtracted."""
    x, y, weight = parameter_grid(lam)
    z = 1 - x - y
    d, dh = delta(x, y, t, lam), delta(x, y, t, heavy)
    inverse = 1 / d - 1 / dh
    f1 = np.sum(weight * (np.log(dh / d) + coefficient_a(x, y, t) * inverse))
    f2 = np.sum(weight * 2 * z * (1 - z) * inverse)
    return np.array([f1, f2])


def direct_loop(t, lam, heavy):
    """Euclidean loop integral without Feynman parameters, for 0<t<4."""
    energy, half = np.sqrt(1 - t / 4), 0.5j * np.sqrt(t)
    p = np.array([energy, 0, 0, -half])
    pp = np.array([energy, 0, 0, half])
    q = pp - p
    left, right = slash(pp) + identity, slash(p) + identity

    def traces(vertex):
        out = np.zeros(3, dtype=complex)
        for mu in range(4):
            dressed = left @ vertex[mu] @ right
            out[0] += metric[mu, mu] * np.trace(dressed @ gamma[mu])
            out[1] += metric[mu, mu] * (p + pp)[mu] * np.trace(dressed)
            out[2] += metric[mu, mu] * q[mu] * np.trace(dressed)
        return out

    def projected(euclid):
        loop = np.array(euclid, dtype=complex)
        loop[0] *= 1j
        return traces(raw_numerator(p + loop, pp + loop))

    # The numerator is an exact quadratic polynomial in the loop momentum.
    unit = np.eye(4)
    c0 = projected(np.zeros(4))
    plus = [projected(e) for e in unit]
    minus = [projected(-e) for e in unit]
    lin = [(a - b) / 2 for a, b in zip(plus, minus)]
    quad = [(a + b) / 2 - c0 for a, b in zip(plus, minus)]
    cross = (projected(unit[0] + unit[3]) - c0
             - lin[0] - lin[3] - quad[0] - quad[3])
    transverse = (quad[1] + quad[2]) / 2

    u, wu = gauss(0, 1, 70)
    eta, weta = gauss(0, np.pi / 2, 50)
    nphi = 1000
    phi = 2 * np.pi * (np.arange(nphi) + 0.5) / nphi
    sine, cosine = np.sin(eta)[:, None], np.cos(eta)[:, None]
    angular = weta[:, None] * sine * cosine * 2 * np.pi / nphi
    total = np.zeros(3, dtype=complex)
    for ui, wi in zip(u, wu):
        size = ui / (1 - ui)
        l4, l3 = size * sine * np.cos(phi), size * sine * np.sin(phi)
        rho2 = (size * cosine)**2
        d1 = -size**2 + 2 * (1j * energy * l4 - p[3] * l3)
        d2 = -size**2 + 2 * (1j * energy * l4 - pp[3] * l3)
        photon = -1 / (size**2 + lam**2) + 1 / (size**2 + heavy**2)
        kernel = angular / (d1 * d2)
        moments = [np.sum(kernel * f) for f in
                   (1, l4, l3, l4**2, l3**2, l4 * l3, rho2)]
        coeffs = [c0, lin[0], lin[3], quad[0], quad[3], cross, transverse]
        radial = wi / (1 - ui)**2 * 2 * np.pi * size**3 * photon
        total += radial * sum(m * c for m, c in zip(moments, coeffs))
    total /= 2 * np.pi**2
    basis = np.column_stack([traces(gamma)[:2], traces(pauli_vertex(q))[:2]])
    return np.linalg.solve(basis, total[:2]), total[2]


def self_energy_slope(lam, heavy):
    """Derivative of the on-shell self-energy from its loop integral."""
    u, wu = gauss(0, 1, 80)
    total = 0j
    for ui, wi in zip(u, wu):
        size = ui / (1 - ui)
        smax = np.arcsinh(np.pi / size)
        s, ws = gauss(-smax, smax, 240)
        angle = size * np.sinh(s) / 2
        jac = ws * size * np.cosh(s) / 2
        k0 = 1 + 1j * size * np.sin(angle)
        denominator = -size**2 + 2j * size * np.sin(angle)
        derivative = (-2 / denominator
                      - (4 - 2 * k0) * 2 * k0 / denominator**2)
        photon = -1 / (size**2 + lam**2) + 1 / (size**2 + heavy**2)
        total += (wi / (1 - ui)**2 * 4 * np.pi * size**3 * photon
                  * np.sum(jac * np.cos(angle)**2 * derivative))
    return total / (2 * np.pi**2)


# Explicit matrix test of the reduction, including the odd q^mu term.
rng = np.random.default_rng(7)
numerator_error = 0.0
for trial in range(8):
    v, vp = rng.normal(size=3), rng.normal(size=3)
    p = np.r_[np.sqrt(1 + v @ v), v]
    pp = np.r_[np.sqrt(1 + vp @ vp), vp]
    q = pp - p
    x, y, z = rng.dirichlet(np.ones(3))
    k = -y * q + z * p
    raw = raw_numerator(k, k + q)
    spin_term = pauli_vertex(q)
    for mu in range(4):
        reduced = -2 * (coefficient_a(x, y, dot(q, q)) * gamma[mu]
                        + 2 * z * (1 - z) * spin_term[mu]
                        + (z - 2) * (x - y) * q[mu] * identity)
        difference = ((slash(pp) + identity) @ (raw[mu] - reduced)
                      @ (slash(p) + identity))
        numerator_error = max(numerator_error, np.max(abs(difference)))
assert numerator_error < 1e-9

# Isotropic quadratic part: l^a l^b is replaced by g^(ab) l^2/4.
for mu in range(4):
    averaged = sum(metric[a, a] * metric[n, n] / 4
                   * gamma[n] @ gamma[a] @ gamma[mu] @ gamma[a] @ gamma[n]
                   for a in range(4) for n in range(4))
    assert np.allclose(averaged, gamma[mu], atol=1e-12)

# Full loop test; tolerance covers the finite three-dimensional quadrature.
test_lam, test_heavy = 0.5, 3.0
loop_rows = []
for t in (1.0, 2.5):
    direct, longitudinal = direct_loop(t, test_lam, test_heavy)
    formula = regulated_parameters(t, test_lam, test_heavy)
    assert np.max(abs(direct - formula)) < 2e-4, (t, direct, formula)
    assert abs(longitudinal) < 2e-4
    loop_rows.append((t, direct.real, formula))

# Independent self-energy integral tests the charge normalization.
z2_shift = self_energy_slope(test_lam, test_heavy)
bare_zero = regulated_parameters(0, test_lam, test_heavy)[0]
assert abs(z2_shift + bare_zero) < 1e-5, (z2_shift, bare_zero)

# Removal of the heavy photon after subtraction at zero momentum transfer.
large = 1000.0
subtracted = (regulated_parameters(-1, test_lam, large)[0]
              - regulated_parameters(0, test_lam, large)[0])
assert abs(subtracted - f1_shift(-1, test_lam)) < 1e-4

# Massless-photon limit of F2 and infrared coefficient of F1.
for ratio in (0.3, 1.0, 3.0):
    theta = 2 * np.arcsinh(ratio / 2)
    f2_limit = theta / np.sinh(theta)
    assert abs(form_factors(-ratio**2, 1e-6)[2] - f2_limit) < 1e-5
    measured = ((f1_shift(-ratio**2, 1e-5) - f1_shift(-ratio**2, 1e-4))
                / np.log(10))
    expected = -2 * (theta / np.tanh(theta) - 1)
    assert abs(measured - expected) < 1e-3

# Small-momentum slope and leading photon-mass correction to F2(0).
small_lam, step = 1e-4, 1e-3
slope = (f1_shift(step, small_lam) - f1_shift(-step, small_lam)) / (2 * step)
slope_limit = 2 / 3 * (np.log(1 / small_lam) - 3 / 8)
assert abs(slope - slope_limit) < 1e-3
deficit = 1 - form_factors(0, small_lam)[2]
assert abs(deficit / (np.pi * small_lam) - 1) < 1e-2

# Electron example.
alpha = const.fine_structure
prefactor = alpha / (2 * np.pi)
momentum = const.m_e * const.c
lam, ratio = 1e-3, 1.0
t = -ratio**2
log_part, rational, f2 = form_factors(t, lam)
theta = 2 * np.arcsinh(ratio / 2)
x, y = 0.2, 0.3
z = 1 - x - y
print(f"alpha = {alpha:.10f} (dimensionless)")
print(f"alpha/(2 pi) = {prefactor:.10f} (dimensionless)")
print(f"M = m_e c = Q = {momentum:.8e} kg m/s")
print(f"q^2/M^2 = {t:.1f}, lambda/M = {lam:.1e} (dimensionless)")
print(f"lambda = {lam * momentum:.8e} kg m/s")
print(f"sample x, y, z = {x:.1f}, {y:.1f}, {z:.1f} (dimensionless)")
print(f"sample A/M^2 = {coefficient_a(x, y, t):.6f} (dimensionless)")
print(f"sample 2z(1-z) = {2 * z * (1 - z):.6f} (dimensionless)")
print(f"sample Delta/M^2 = {delta(x, y, t, lam):.8f} (dimensionless)")
print(f"F1 log integral = {log_part:.8f} (dimensionless)")
print(f"F1 rational integral = {rational:.8f} (dimensionless)")
print(f"F1 total integral = {log_part + rational:.8f} (dimensionless)")
print(f"F2 integral = {f2:.8f} (dimensionless)")
print(f"F1 - 1 = {prefactor * (log_part + rational):.9f} (dimensionless)")
print(f"F1 = {1 + prefactor * (log_part + rational):.9f} (dimensionless)")
print(f"F2 = {prefactor * f2:.9f} (dimensionless)")
print(f"theta = {theta:.8f} (dimensionless)")
print(f"theta/sinh(theta) = {theta / np.sinh(theta):.8f} (dimensionless)")
print(f"theta coth(theta)-1 = {theta / np.tanh(theta) - 1:.8f} (dimensionless)")
print("Q/M, lambda/M, F1-1, F2 (all dimensionless)")
for momentum_ratio in (0.0, 0.3, 1.0, 3.0):
    for photon_ratio in (1e-3, 1e-5):
        a, b, c = form_factors(-momentum_ratio**2, photon_ratio)
        print(f"{momentum_ratio:.1f}, {photon_ratio:.0e}, "
              f"{prefactor * (a + b):.9f}, {prefactor * c:.9f}")
print(f"loop test lambda/M, Lambda/M = {test_lam:.1f}, {test_heavy:.1f}"
      " (dimensionless)")
print("q^2/M^2, direct F1,F2, formula F1,F2 (units alpha/(2 pi))")
for t_value, direct, formula in loop_rows:
    print(f"{t_value:.1f}, {direct[0]:.6f}, {direct[1]:.6f}, "
          f"{formula[0]:.6f}, {formula[1]:.6f}")
print(f"direct delta Z2 = {z2_shift.real:.7f} alpha/(2 pi)")
print(f"unrenormalized delta F1(0) = {bare_zero:.7f} alpha/(2 pi)")
print(f"slope test lambda/M = {small_lam:.0e} (dimensionless)")
print(f"M^2 dF1/dq^2 at zero = {slope:.7f} alpha/(2 pi)")
print(f"small-lambda slope formula = {slope_limit:.7f} alpha/(2 pi)")
print(f"relative deficit of F2(0) = {deficit:.8e} (dimensionless)")
print(f"pi lambda/M = {np.pi * small_lam:.8e} (dimensionless)")
print("no test failed")
```

Output:

```
alpha = 0.0072973526 (dimensionless)
alpha/(2 pi) = 0.0011614097 (dimensionless)
M = m_e c = Q = 2.73092453e-22 kg m/s
q^2/M^2 = -1.0, lambda/M = 1.0e-03 (dimensionless)
lambda = 2.73092453e-25 kg m/s
sample x, y, z = 0.2, 0.3, 0.5 (dimensionless)
sample A/M^2 = -1.310000 (dimensionless)
sample 2z(1-z) = 0.500000 (dimensionless)
sample Delta/M^2 = 0.31000050 (dimensionless)
F1 log integral = -0.07602152 (dimensionless)
F1 rational integral = -3.77178686 (dimensionless)
F1 total integral = -3.84780839 (dimensionless)
F2 integral = 0.85832465 (dimensionless)
F1 - 1 = -0.004468882 (dimensionless)
F1 = 0.995531118 (dimensionless)
F2 = 0.000996867 (dimensionless)
theta = 0.96242365 (dimensionless)
theta/sinh(theta) = 0.86081788 (dimensionless)
theta coth(theta)-1 = 0.29122682 (dimensionless)
Q/M, lambda/M, F1-1, F2 (all dimensionless)
0.0, 1e-03, 0.000000000, 0.001157792
0.0, 1e-05, 0.000000000, 0.001161373
0.3, 1e-03, -0.000449807, 0.001140758
0.3, 1e-05, -0.000766338, 0.001144261
1.0, 1e-03, -0.004468882, 0.000996867
1.0, 1e-05, -0.007583051, 0.000999733
3.0, 1e-03, -0.022918106, 0.000512023
3.0, 1e-05, -0.038211369, 0.000513127
loop test lambda/M, Lambda/M = 0.5, 3.0 (dimensionless)
q^2/M^2, direct F1,F2, formula F1,F2 (units alpha/(2 pi))
1.0, 0.827484, 0.379813, 0.827449, 0.379813
2.5, 1.999730, 0.498377, 1.999736, 0.498378
direct delta Z2 = -0.2989206 alpha/(2 pi)
unrenormalized delta F1(0) = 0.2989206 alpha/(2 pi)
slope test lambda/M = 1e-04 (dimensionless)
M^2 dF1/dq^2 at zero = 5.8903448 alpha/(2 pi)
small-lambda slope formula = 5.8902269 alpha/(2 pi)
relative deficit of F2(0) = 3.13800846e-04 (dimensionless)
pi lambda/M = 3.14159265e-04 (dimensionless)
no test failed
```
